# Wurtzite valence levels A, B, C in the quasi-cubic model: test program

```python
"""Quasi-cubic model of the wurtzite valence-band top at k = 0.

Result under test, for H = cf*(1 - |p_c><p_c|) + (so/3) L.sigma:
  E(G9)  = cf + so/3
  E(G7+-) = (a +- R)/2,  a = cf - so/3,
  R = sqrt((cf + so)**2 - 8*cf*so/3)
cf: crystal-field splitting, so: spin-orbit splitting (meV).
p_c: p orbital along the hexagonal axis c, the cubic [111] axis.
G9, G7: double-group symmetries; A, B, C: levels from the top down.
The formulas are compared with diagonalization of the 6x6 matrix
written in cubic Cartesian axes, where c is not a coordinate axis.
"""
import numpy as np
from scipy.linalg import expm

c_axis = np.ones(3) / np.sqrt(3)
normal_axis = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
spin_one = np.eye(2)
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]], complex),
         np.array([[1, 0], [0, -1]], complex)]
levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k] = 1
    levi[i, k, j] = -1
orbital = [-1j * levi[k] for k in range(3)]
l_dot_sigma = sum(np.kron(orbital[k], pauli[k]) for k in range(3))
j_along_c = sum(c_axis[k] * (np.kron(orbital[k], spin_one)
                + 0.5 * np.kron(np.eye(3), pauli[k])) for k in range(3))
sixfold = expm(-1j * np.pi / 3 * j_along_c)


def hamiltonian(cf, so):
    field = cf * (np.eye(3) - np.outer(c_axis, c_axis))
    return np.kron(field, spin_one) + so / 3 * l_dot_sigma


def dipole_strength(states, direction):
    """Sum over s-like final spins, average over the valence doublet."""
    to_s_band = np.kron(direction.reshape(1, 3), spin_one)
    return np.sum(np.abs(to_s_band @ states) ** 2) / 2


def diagonalize(cf, so):
    """Doublets from the top down, classified by rotation character."""
    energies, vectors = np.linalg.eigh(hamiltonian(cf, so))
    result = []
    for n in (4, 2, 0):
        pair = vectors[:, n:n + 2]
        assert abs(energies[n + 1] - energies[n]) < 1e-9 * (abs(cf) + abs(so))
        character = np.trace(pair.conj().T @ sixfold @ pair)
        is_g9 = abs(character) < 1e-6
        assert is_g9 or abs(character - np.sqrt(3)) < 1e-6
        p_c = np.kron(c_axis.reshape(3, 1), spin_one)
        weight = np.linalg.norm(p_c.conj().T @ pair) ** 2 / 2
        result.append(dict(E=energies[n:n + 2].mean(),
                           sym="G9" if is_g9 else "G7", w=weight,
                           par=dipole_strength(pair, c_axis),
                           perp=dipole_strength(pair, normal_axis)))
    return result


def split_by_symmetry(cf, so):
    levels = diagonalize(cf, so)
    g9 = [x for x in levels if x["sym"] == "G9"]
    g7 = [x for x in levels if x["sym"] == "G7"]
    assert len(g9) == 1 and len(g7) == 2
    return g9[0], g7[0], g7[1]


def splittings(cf, so):
    g9, upper, lower = split_by_symmetry(cf, so)
    return np.array([g9["E"] - upper["E"], g9["E"] - lower["E"]])


def root_r(cf, so):
    return np.sqrt((cf + so) ** 2 - 8 * cf * so / 3)


def weights_formula(cf, so):
    ratio = (cf - so / 3) / root_r(cf, so)
    return np.array([(1 - ratio) / 2, (1 + ratio) / 2])


# Cubic limit: fourfold level above a twofold level, separated by so.
cubic = np.linalg.eigvalsh(hamiltonian(0.0, 20.0))
assert np.allclose(cubic, [-40 / 3] * 2 + [20 / 3] * 4, atol=1e-10)

materials = {"GaN": (10.0, 20.0), "AlN": (-200.0, 20.0)}
cases = list(materials.values()) + [(37.0, 11.0), (-6.0, 31.0), (3.0, 90.0)]
for cf, so in cases:
    g9, upper, lower = split_by_symmetry(cf, so)
    a, r = cf - so / 3, root_r(cf, so)
    assert np.allclose([g9["E"], upper["E"], lower["E"]],
                       [cf + so / 3, (a + r) / 2, (a - r) / 2], atol=1e-9)
    assert np.allclose([upper["w"], lower["w"]], weights_formula(cf, so),
                       atol=1e-9)
    assert abs(g9["w"]) < 1e-9
    for level, w in zip((g9, upper, lower), (0.0, *weights_formula(cf, so))):
        assert np.allclose([level["par"], level["perp"]],
                           [w, (1 - w) / 2], atol=1e-9)
    # Order of symmetries follows the sign of the crystal field.
    order = [x["sym"] for x in diagonalize(cf, so)]
    assert order == (["G9", "G7", "G7"] if cf > 0 else ["G7", "G9", "G7"])
    # Splittings give back the two parameters, but not which is which.
    d = splittings(cf, so)
    assert np.allclose(d, splittings(so, cf), atol=1e-9)
    found = np.sort(np.roots([1, -d.sum(), 1.5 * d.prod()]).real)
    assert np.allclose(found, np.sort([cf, so]), atol=1e-6)
    # Sensitivities by central differences.
    h = 1e-3
    slope_cf = (splittings(cf + h, so) - splittings(cf - h, so)) / (2 * h)
    slope_so = (splittings(cf, so + h) - splittings(cf, so - h)) / (2 * h)
    assert np.allclose(slope_cf, weights_formula(cf, so), atol=1e-6)
    assert np.allclose(slope_so, weights_formula(so, cf), atol=1e-6)

# Smallest possible ratio of the two splittings for positive cf.
scan = np.logspace(-2, 2, 401)
ratios = []
for x in scan:
    d = splittings(x, 1.0)
    ratios.append(d[1] / d[0])
best = int(np.argmin(ratios))
assert abs(ratios[best] - (2 + np.sqrt(3))) < 1e-8
assert abs(scan[best] - 1) < 1e-8

# Large negative field: next correction is relatively so/(3|cf|).
for strength in (50.0, 200.0):
    g9, upper, lower = split_by_symmetry(-strength, 1.0)
    estimate = 2 / (9 * strength)
    assert abs(upper["E"] / estimate - 1) < 0.5 / strength
    assert abs((g9["E"] - lower["E"] - 2 / 3) / estimate - 1) < 0.5 / strength
    assert upper["w"] > 0.999

print("Energies from the p_c level without spin-orbit coupling")
for name, (cf, so) in materials.items():
    levels = diagonalize(cf, so)
    d = splittings(cf, so)
    print(f"{name}: input cf = {cf:.0f} meV, so = {so:.0f} meV")
    print(f"{name}: a = {cf - so / 3:.3f} meV, "
          f"G7 coupling = {np.sqrt(2) * so / 3:.3f} meV")
    print(f"{name}: R = {root_r(cf, so):.3f} meV")
    for label, x in zip("ABC", levels):
        print(f"{name}: {label} ({x['sym']}) E = {x['E']:.2f} meV, "
              f"p_c weight = {abs(x['w']):.4f}")
        print(f"{name}: {label} strength E||c = {abs(x['par']):.4f}, "
              f"E normal to c = {x['perp']:.4f}")
    e_a, e_b, e_c = [x["E"] for x in levels]
    print(f"{name}: A-B = {e_a - e_b:.2f} meV, B-C = {e_b - e_c:.2f} meV, "
          f"A-C = {e_a - e_c:.2f} meV")
    print(f"{name}: E(G9)-E(G7+) = {d[0]:.2f} meV, "
          f"E(G9)-E(G7-) = {d[1]:.2f} meV")
    s_cf, s_so = weights_formula(cf, so), weights_formula(so, cf)
    print(f"{name}: slopes of E(G9)-E(G7+): by cf {s_cf[0]:.4f}, "
          f"by so {s_so[0]:.4f}")
    print(f"{name}: slopes of E(G9)-E(G7-): by cf {s_cf[1]:.4f}, "
          f"by so {s_so[1]:.4f}")

cf, so = materials["GaN"]
d = splittings(cf, so)
swapped = split_by_symmetry(so, cf)
print(f"GaN: ratio of splittings = {d[1] / d[0]:.3f}")
print(f"Smallest ratio for cf > 0 = {ratios[best]:.3f}, "
      f"at cf/so = {scan[best]:.3f}")
print(f"GaN, cf and so exchanged: p_c weight of G7+ = {swapped[1]['w']:.4f}, "
      f"of G7- = {swapped[2]['w']:.4f}")
cf, so = materials["AlN"]
print(f"AlN: large-field estimates: 2so/3 = {2 * so / 3:.2f} meV, "
      f"shift of top level = {2 * so**2 / (9 * abs(cf)):.2f} meV")
print("verified")
```

Printed output:

```
Energies from the p_c level without spin-orbit coupling
GaN: input cf = 10 meV, so = 20 meV
GaN: a = 3.333 meV, G7 coupling = 9.428 meV
GaN: R = 19.149 meV
GaN: A (G9) E = 16.67 meV, p_c weight = 0.0000
GaN: A strength E||c = 0.0000, E normal to c = 0.5000
GaN: B (G7) E = 11.24 meV, p_c weight = 0.4130
GaN: B strength E||c = 0.4130, E normal to c = 0.2935
GaN: C (G7) E = -7.91 meV, p_c weight = 0.5870
GaN: C strength E||c = 0.5870, E normal to c = 0.2065
GaN: A-B = 5.43 meV, B-C = 19.15 meV, A-C = 24.57 meV
GaN: E(G9)-E(G7+) = 5.43 meV, E(G9)-E(G7-) = 24.57 meV
GaN: slopes of E(G9)-E(G7+): by cf 0.4130, by so 0.0648
GaN: slopes of E(G9)-E(G7-): by cf 0.5870, by so 0.9352
AlN: input cf = -200 meV, so = 20 meV
AlN: a = -206.667 meV, G7 coupling = 9.428 meV
AlN: R = 207.525 meV
AlN: A (G7) E = 0.43 meV, p_c weight = 0.9979
AlN: A strength E||c = 0.9979, E normal to c = 0.0010
AlN: B (G9) E = -193.33 meV, p_c weight = 0.0000
AlN: B strength E||c = 0.0000, E normal to c = 0.5000
AlN: C (G7) E = -207.10 meV, p_c weight = 0.0021
AlN: C strength E||c = 0.0021, E normal to c = 0.4990
AlN: A-B = 193.76 meV, B-C = 13.76 meV, A-C = 207.53 meV
AlN: E(G9)-E(G7+) = -193.76 meV, E(G9)-E(G7-) = 13.76 meV
AlN: slopes of E(G9)-E(G7+): by cf 0.9979, by so 0.2912
AlN: slopes of E(G9)-E(G7-): by cf 0.0021, by so 0.7088
GaN: ratio of splittings = 4.529
Smallest ratio for cf > 0 = 3.732, at cf/so = 1.000
GaN, cf and so exchanged: p_c weight of G7+ = 0.0648, of G7- = 0.9352
AlN: large-field estimates: 2so/3 = 13.33 meV, shift of top level = 0.44 meV
verified
```
